\section*{The acceptance cone of ballistic electron emission into a light-mass semiconductor}

\section{The problem}

In ballistic electron emission microscopy, a sharp tip injects electrons through vacuum into a thin metal film on a semiconductor. Some cross the film without scattering, pass over the Schottky barrier and are collected in the semiconductor. The direction of travel in the metal decides whether an electron can enter.

Take a metal in which the electrons are free, with mass $m_0$ and Fermi energy $E_F=5.5$ eV above the band bottom. The tip bias is $V=1.1$ V, and the top of the barrier lies $\phi=0.9$ eV above the metal Fermi level. The semiconductor has one isotropic, parabolic conduction valley at the zone centre, with mass $m^*=0.067\,m_0$. The interface is flat and elastic.

For the most energetic electrons (tip at zero temperature), find the largest angle $\theta_c$ between the direction of travel in the metal and the interface normal at which an electron can still enter the semiconductor.

Two energies enter. The kinetic energy in the metal is counted from the band bottom, so it includes the Fermi energy:
\begin{equation}
K=E_F+eV=5.5+1.1=6.6\ \text{eV}.
\end{equation}
The excess is the total energy above the barrier top:
\begin{equation}
\varepsilon=eV-\phi=1.1-0.9=0.2\ \text{eV}.
\end{equation}
Seen from the metal, the barrier top is a potential step of height $S=K-\varepsilon=6.4$ eV.

\section{A tempting solution}

A potential that varies only along the normal exerts no force along the interface. The motion along the interface therefore keeps its kinetic energy $K\sin^2\theta$, and the motion along the normal must climb the step with its own share $K\cos^2\theta$:
\begin{equation}
K\cos^2\theta>K-\varepsilon .
\end{equation}
Replacing $\cos^2\theta$ by $1-\sin^2\theta$ and cancelling $K$ gives
\begin{equation}
\sin^2\theta<\frac{\varepsilon}{K}=\frac{0.2}{6.6}=0.0303,
\qquad \theta<10.0^\circ .
\label{wrong}
\end{equation}

\section{Where it fails}

The first sentence is right whatever the masses, but what it protects is the momentum along the interface. The second sentence replaces conserved momentum by conserved kinetic energy. The two are equivalent at constant mass. Here the mass drops by a factor $1/0.067=14.9$, and at fixed momentum $\hbar k_\parallel$ the energy $\hbar^2k_\parallel^2/2m$ rises by that factor. The increase must be paid for by the normal motion, and the tempting solution leaves out this cost.

To see this from the wave equation, let $z$ be the normal coordinate, with the metal at $z<0$, and let the mass $m(z)$ and potential $U(z)$ depend on $z$ alone. The effective-mass equation is
\begin{equation}
-\frac{\hbar^2}{2}\nabla\!\cdot\!\left(\frac{1}{m(z)}\nabla\Psi\right)+U(z)\Psi=K\Psi ,
\end{equation}
with energies counted from the metal band bottom. Nothing depends on the position $\mathbf r_\parallel$ along the interface, so the solutions can be chosen as $\Psi=e^{i\mathbf k_\parallel\cdot\mathbf r_\parallel}\psi(z)$ with one $\mathbf k_\parallel$ on both sides. Two derivatives along the interface give $-k_\parallel^2$, and
\begin{equation}
-\frac{\hbar^2}{2}\frac{d}{dz}\!\left(\frac1{m(z)}\frac{d\psi}{dz}\right)
+\left[U(z)+\frac{\hbar^2k_\parallel^2}{2m(z)}\right]\psi=K\psi .
\label{oned}
\end{equation}
The bracket is the potential felt by the normal motion. Its second term is larger in the semiconductor, so an oblique electron meets a step higher than $S$.

An interface made of atoms is not uniform. If it is periodic, $\mathbf k_\parallel$ is conserved up to a reciprocal vector of the interface lattice. The solution below takes that vector to be zero.

\section{The right solution}

In the metal $K=\hbar^2k^2/2m_0$, and the component of $\mathbf k$ along the interface is
\begin{equation}
k_\parallel=k\sin\theta=\frac{\sqrt{2m_0K}}{\hbar}\sin\theta .
\label{kmetal}
\end{equation}
At the barrier top the total excess energy is shared between the two directions of motion, both with mass $m^*$:
\begin{equation}
\varepsilon=\frac{\hbar^2k_\parallel^2}{2m^*}+\frac{\hbar^2k_z^2}{2m^*}.
\end{equation}
A wave that carries current into the semiconductor needs a real, nonzero $k_z$, hence $k_z^2>0$ and
\begin{equation}
k_\parallel<k_{\max}=\frac{\sqrt{2m^*\varepsilon}}{\hbar}.
\label{kmax}
\end{equation}
Inserting \eqref{kmetal} and squaring,
\begin{equation}
\frac{2m_0K\sin^2\theta}{\hbar^2}<\frac{2m^*\varepsilon}{\hbar^2}
\quad\Longrightarrow\quad
\sin^2\theta<\sin^2\theta_c=\frac{m^*}{m_0}\,\frac{\varepsilon}{K}.
\label{cone}
\end{equation}
With the given values,
\begin{equation}
\sin^2\theta_c=0.067\times\frac{0.2}{6.6}=0.00203,\qquad
\sin\theta_c=0.0451,\qquad \theta_c=2.58^\circ .
\end{equation}
The acceptance cone has a half-angle of about $2.6^\circ$ and a full opening of about $5.2^\circ$.

The energy account of the tempting solution can now be repaired. The normal energy must cover the step and the rise in transverse energy:
\begin{equation}
K\cos^2\theta>S+K\sin^2\theta\left(\frac{m_0}{m^*}-1\right).
\end{equation}
Moving the term $-K\sin^2\theta$ to the left completes $K\cos^2\theta+K\sin^2\theta=K$, and $K-S=\varepsilon$ leaves $\varepsilon>K\sin^2\theta\,m_0/m^*$, which is \eqref{cone}. At the edge of the cone the transverse energy is $0.067\times0.2=0.0134$ eV in the metal and the whole $0.2$ eV in the semiconductor.

The same limit follows from classical motion, where the missing force is visible. With $H=(p_\parallel^2+p_z^2)/2m(z)+U(z)$, Hamilton's equation for the normal momentum is
\begin{equation}
\frac{dp_z}{dt}=-\frac{dU}{dz}-\frac{p_\parallel^2+p_z^2}{2}\,\frac{d}{dz}\frac1{m(z)} .
\end{equation}
The last term pushes the electron back where the mass falls. As a test, these equations were integrated for an interface at which $U$ and $1/m$ rise together along one smooth step, and the incident angle was bisected between transmitted and returned trajectories. The critical angle came out as $2.583^\circ$, equal to the value from \eqref{cone} to the digits shown.

\section{What happens inside the cone}

\subsection{Refraction}

Let $\theta_s$ be the angle to the normal at the barrier top. The wave vector there has length $k_{\max}$, because the total kinetic energy is $\varepsilon$. Conservation of $k_\parallel$ reads $k\sin\theta=k_{\max}\sin\theta_s$, and since $k_{\max}=k\sin\theta_c$,
\begin{equation}
\sin\theta_s=\frac{\sin\theta}{\sin\theta_c}.
\label{snell}
\end{equation}
The narrow cone in the metal opens into the full forward hemisphere. A ray at $1.5^\circ$ in the metal leaves at $35.5^\circ$; the integrated trajectory gives $35.51^\circ$ and \eqref{snell} gives $35.52^\circ$.

Beyond its top the barrier falls into the semiconductor. The field there accelerates the electron along the normal and leaves $k_\parallel$ unchanged, so the top is the bottleneck.

\subsection{Reflection}

Being inside the cone permits transmission without making it complete. Take an abrupt step followed by a flat potential. Write $\psi=e^{ik_1z}+r\,e^{-ik_1z}$ in the metal and $\psi=t\,e^{ik_2z}$ in the semiconductor, with normal velocities $v_1=\hbar k_1/m_0$ and $v_2=\hbar k_2/m^*$. Equation \eqref{oned} requires $\psi$ and $(1/m)\,d\psi/dz$ to be continuous:
\begin{equation}
1+r=t,\qquad v_1(1-r)=v_2t .
\end{equation}
Eliminating $t$ gives $v_1-v_2=r(v_1+v_2)$. The transmitted share of the current is therefore
\begin{equation}
T=1-r^2=1-\left(\frac{v_1-v_2}{v_1+v_2}\right)^2=\frac{4v_1v_2}{(v_1+v_2)^2}.
\label{trans}
\end{equation}
At normal incidence $v_1=\sqrt{2K/m_0}$ and $v_2=\sqrt{2\varepsilon/m^*}$, so
\begin{equation}
\frac{v_2}{v_1}=\sqrt{\frac{0.2}{0.067\times6.6}}=0.673,
\qquad T=\frac{4\times0.673}{1.673^2}=0.962 .
\end{equation}
The light mass, which narrows the cone, also brings the two velocities close together, and little is reflected although the kinetic energy falls from 6.6 to 0.2 eV. This value belongs to the matching rule of \eqref{oned}. A metal and a semiconductor have different Bloch functions, so the rule is not guaranteed at a real contact, and another rule that conserves current can give a different $T$. Continuity of $\psi$ and $d\psi/dz$ is not such a rule, because it does not conserve current when the masses differ. The cone \eqref{cone} does not depend on this choice.

For an oblique ray $v_2$ acquires the factor $\cos\theta_s$. The transmission is $0.915$ at $1.5^\circ$ and $0.574$ at $0.95\,\theta_c$, and it goes to zero at the edge in proportion to $v_2$. Outside the cone $k_2$ is imaginary, so $v_2=iw$ with $w$ real and $|r|=|v_1-iw|/|v_1+iw|=1$: reflection is total in this model. A solution of \eqref{oned} on a lattice of spacing 0.001 nm agreed with \eqref{trans} to within 0.002 at $0^\circ$, $1.5^\circ$ and $0.95\,\theta_c$, and gave a reflection of $1.000000$ at $1.05\,\theta_c$.

\subsection{How much current the cone admits}

Suppose scattering in the film has made the directions of motion isotropic. The flux onto the interface per unit solid angle is then proportional to $\cos\theta$, and the share inside the cone is
\begin{equation}
\frac{\int_0^{\theta_c}\cos\theta\sin\theta\,d\theta}{\int_0^{\pi/2}\cos\theta\sin\theta\,d\theta}
=\frac{\tfrac12\sin^2\theta_c}{\tfrac12}=\sin^2\theta_c=0.20\ \text{percent}.
\label{share}
\end{equation}
The tempting result \eqref{wrong} would admit 3.0 percent. An error of a factor of about four in the angle is thus a factor of 14.9 in the flux that arrives inside the cone. The transmitted current is smaller, because part of this flux is reflected: for the abrupt step above, 0.17 percent of the isotropic flux enters the semiconductor.

\subsection{Lateral spread}

Straight rays from a point on top of a 10 nm film reach the interface within a radius $10\tan\theta_c=0.45$ nm if they lie in the cone. This radius is not a resolution, because the cone also limits the wave vectors available to form a narrow beam. From the metal wave vector $k=13.16$ nm$^{-1}$,
\begin{equation}
k_{\max}=k\sin\theta_c=13.16\times0.04506=0.593\ \text{nm}^{-1}.
\end{equation}
For a beam symmetric about the normal, $\langle k_x^2\rangle=\tfrac12\langle k_\parallel^2\rangle\le\tfrac12k_{\max}^2$. The uncertainty relation $\Delta x\,\Delta k_x\ge\tfrac12$ then gives
\begin{equation}
\Delta x\ge\frac{1}{\sqrt2\,k_{\max}}=1.2\ \text{nm}.
\end{equation}
This bound cannot be reached, because the wave vectors end sharply at $k_{\max}$. The least width of a beam symmetric about the normal, with amplitudes confined to that disc, is $\Delta x=2.405/(\sqrt2\,k_{\max})=2.9$ nm, where 2.405 is the first zero of the Bessel function $J_0$. The accepted part of the beam is wider than the ray picture suggests.

\section{Limiting cases}

For $m^*=m_0$, \eqref{cone} becomes \eqref{wrong}: the tempting solution answers the equal-mass problem.

With the bias written out,
\begin{equation}
\sin^2\theta_c=\frac{m^*}{m_0}\,\frac{eV-\phi}{E_F+eV}.
\end{equation}
The cone closes at threshold, $eV=\phi$. Its derivative with respect to $eV$ is $(m^*/m_0)(E_F+\phi)/(E_F+eV)^2>0$, so it widens with bias. Near threshold the denominator hardly changes and $\theta_c\propto\sqrt{eV-\phi}$.

The tip also injects electrons of lower energy, and each energy $E$ above the metal Fermi level has its own cone, with $eV$ replaced by $E$. If the injected current is uniform in energy and isotropic in direction, and $T$ is held constant, the accepted current near threshold is proportional to
\begin{equation}
\int_\phi^{eV}(E-\phi)\,dE=\tfrac12(eV-\phi)^2 .
\end{equation}
One power comes from the energy window and one from the opening of the cone. For an abrupt step $T$ is not constant: it is proportional to $v_2$ very close to threshold and there adds a further half power. With the light mass used here $T$ soon levels off, so the total power falls from 2.5 at threshold to about 2.4 at an excess of 0.02 eV and 2.2 at 0.2 eV. The last two values hold for the matching rule behind \eqref{trans}.

\section{Corrections for a gold contact on GaAs}

The numbers of the problem are rough typical values for a gold film on n-type GaAs. The corrections below also use a gap $E_g=1.42$ eV, relative permittivity 12.9, doping $10^{16}$ cm$^{-3}$, band bending $V_b=0.8$ V and 300 K. Each is applied alone, with the other settings held fixed. The mass 0.067 is the low-temperature value; the value near 300 K, about 0.063, would give $2.50^\circ$.

\paragraph{Nonparabolic valley.} The mass of a narrow valley grows with energy. A two-band model couples the conduction band to a valence band $E_g$ below it by a term $Pk$. With $u=\hbar^2k^2/2m_0$, the energies $E$ obey
\begin{equation}
(E-u)(E+E_g-u)=P^2k^2 .
\end{equation}
For small $k$ this gives $E\approx u+P^2k^2/E_g$, which must equal $u\,m_0/m^*$; hence $P^2k^2=E_gu(m_0/m^*-1)$. Setting $E=\varepsilon$ and collecting powers of $u$,
\begin{equation}
u^2-u\left(2\varepsilon+E_g\frac{m_0}{m^*}\right)+\varepsilon(\varepsilon+E_g)=0 .
\end{equation}
The smaller root is the physical one, since it vanishes with $\varepsilon$. It is $u=0.0150$ eV in place of 0.0134 eV. Because $u$ is the transverse energy in the metal at the limit, $\sin^2\theta_c=u/K$ and $\theta_c=2.73^\circ$.

\paragraph{Temperature.} The edge of the tip's electron distribution is smeared over a few $k_BT$, with $k_BT=0.026$ eV. Shifting both $K$ and $\varepsilon$ by one $k_BT$ either way moves the cone between $2.41^\circ$ and $2.74^\circ$; electrons farther out in the thermal tail have a wider cone.

\paragraph{Image force.} For doping $N$ and permittivity $\epsilon_s$, the depletion layer of width $W$ has the interface field $F=eNW/\epsilon_s$, which falls linearly to zero, so $V_b=FW/2$. Eliminating $W$,
\begin{equation}
F=\sqrt{\frac{2eNV_b}{\epsilon_s}}=0.047\ \text{MV/cm}.
\end{equation}
The image force adds $-e^2/(16\pi\epsilon_sz)$ to $-eFz$. The sum is largest where $e^2/(16\pi\epsilon_sz^2)=eF$. There the two terms are equal, and the barrier is lowered by
\begin{equation}
2eFz_0=e\sqrt{\frac{eF}{4\pi\epsilon_s}}=0.023\ \text{eV},\qquad
z_0=\sqrt{\frac{e}{16\pi\epsilon_sF}}=2.4\ \text{nm}.
\end{equation}
The top lies inside the semiconductor, which is why $m^*$ is the right mass there. If 0.9 eV is the actual top, as the problem states, no correction is due. If it were the barrier before lowering, the cone would be $2.73^\circ$. This estimate uses the static permittivity. An electron that crosses the top faster than the lattice can respond sees the smaller high-frequency value, which increases the lowering by slightly less than a tenth.

\paragraph{Tunnelling.} Slightly outside the cone, the normal energy lies a small amount $\delta$ below the top. For a triangular barrier the tunnelling exponent is
\begin{equation}
\frac2\hbar\int_0^{\delta/eF}\!\!\sqrt{2m^*(\delta-eFz)}\,dz
=\frac{4\sqrt{2m^*}\,\delta^{3/2}}{3\hbar eF}.
\end{equation}
It equals one at $\delta=0.019$ eV. Replacing $\varepsilon$ by $\varepsilon+\delta$ gives $2.70^\circ$. The tunnelling length $\delta/eF\approx4$ nm is comparable with $z_0$, so the image force rounds the barrier on this scale. Including it in the exponent lowers $\delta$ to about 0.010 eV, which corresponds to an angle $0.06^\circ$ outside the cone. So close to the top the exponent only sets the scale: the transmission falls smoothly across $\theta_c$ and does not end sharply at any angle.

\paragraph{Other valleys.} The L valleys of GaAs lie roughly 0.29 eV above the zone-centre minimum, so they are 0.09 eV out of reach. The Boltzmann factor for that energy at 300 K is 0.03. At a bias about 0.1 V higher they open, and a single cone about the normal no longer describes the acceptance.

\paragraph{Real contacts.} With one $k_BT$ taken as the thermal shift, the corrections above change the angle by 7 percent or less relative to $2.58^\circ$. Two assumptions can fail more severely. Disorder at the interface with a lateral correlation length near $1/k_{\max}=1.7$ nm or below typically changes $k_\parallel$ by an amount comparable with $k_{\max}$ or larger. If it scatters every electron into random directions, acceptance no longer depends on the incident angle and there is no cone to quote. The other weak point is the free-electron metal: gold has a band gap for wave vectors along [111] at these energies, so in a (111)-oriented film no propagating bulk state has $k_\parallel$ as small as $k_{\max}$, and the states that the cone selects here are absent. The limit \eqref{kmax} uses the semiconductor valley and conservation of $k_\parallel$ alone, and it survives a change of metal band structure. The angle of $2.6^\circ$ is its translation for a free-electron metal with $K=6.6$ eV. The numerical output below lists most of the values used.

\section*{Computed values}
\begin{verbatim}
mass ratio: 0.067
metal Fermi energy: 5.5 eV
bias: 1.1 V
barrier top above Fermi level: 0.9 eV
kinetic energy in metal: 6.6 eV
excess above barrier: 0.2 eV
sin^2 of cone half-angle: 0.002030
sin of cone half-angle: 0.04506
cone half-angle, formula: 2.583 degree
cone half-angle, trajectories: 2.583 degree
full cone opening: 5.17 degree
metal wave vector: 13.162 1/nm
largest parallel wave vector: 0.5930 1/nm
transverse energy in metal at limit: 0.0134 eV
test ray in metal: 1.5 degree
test ray at barrier top, formula: 35.52 degree
test ray at barrier top, trajectory: 35.51 degree
transmission at normal incidence: 0.962
transmission of test ray: 0.915
transmission at 0.95 cone angle: 0.574
reflection at 1.05 cone angle: 1.000000
isotropized flux inside cone: 0.203 percent
film thickness: 10.0 nm
lateral spread radius: 0.45 nm
band gap: 1.42 eV
nonparabolic transverse energy in metal: 0.01501 eV
nonparabolic cone half-angle: 2.73 degree
temperature: 300 K
thermal energy: 0.0259 eV
cone, energy lower by kT: 2.41 degree
cone, energy higher by kT: 2.74 degree
doping: 1.0e+16 cm^-3
relative permittivity: 12.9
band bending: 0.8 V
depletion width: 338 nm
interface field: 0.0474 MV/cm
image-force lowering: 0.0230 eV
barrier-top distance from metal: 2.43 nm
cone if 0.9 eV were unlowered: 2.73 degree
tunnelling energy deficit: 0.0193 eV
cone with tunnelling deficit: 2.70 degree
L valley above zone centre: 0.29 eV
energy missing to open L valley: 0.09 eV
Boltzmann factor for that energy: 0.031
\end{verbatim}
